# Ultrasoft electron–phonon matrix elements and their all-electron counterparts: a program that tests the result

```python
# Result under test (Hartree atomic units).  H psi = eps S psi, <psi_m|S|psi_n> = delta_mn,
# g_mn = <psi_m| dH - eps_n dS |psi_n>, Delta = eps_m - eps_n, d_q = sum_a exp(iqR_a) d/dR_a.
#   g_mn(q) - conj(g_nm(-q)) = Delta * dS_mn
#   gAE_mn = <Psi_m|dH_AE|Psi_n> = g_mn - Delta * A_mn, A = T^+ dT, A + A^+ = dS, K = A - dS/2
#   one-centre form, used in place of T^+ dT for the US pair (the two agree when the phit
#   expand both psi and grad psi near the atoms, which four partial waves do not achieve here):
#   A = sum_ij |p_i> ( q_ij <p_j| grad - d_ij <p_j| ),
#   q_ij = <phi_i|phi_j> - <phit_i|phit_j>, d_ij = <phi_i|grad phi_j> - <phit_i|grad phit_j>
# phi, phit: all-electron (AE) and pseudo partial waves; p: projectors;
# T = 1 + sum (phi - phit) <p|.  Model: 1D ring of three cells, Gaussian wells, plane waves,
# with a Vanderbilt ultrasoft (US) potential generated at two reference energies.
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy.integrate import solve_ivp
from scipy.constants import physical_constants as pc

a, Nc, M = 5.0, 3, 105
V0, sig, Vl, s, b, c = 2.0, 0.6, 1.0, 0.6, 0.3, 0.3
L = a * Nc
jj = np.arange(-M, M + 1)
G = 2 * np.pi * jj / L
dG = G[:, None] - G[None, :]
qv = 2 * np.pi / L
R0 = a * np.arange(Nc)
Kin = np.diag(G**2 / 2).astype(complex)
One = np.eye(len(G), dtype=complex)
dag = lambda X: X.conj().T
el = lambda u, X, v: u.conj() @ (X @ v)

def ph(R):
    e = np.exp(-1j * G * R)
    return np.outer(e, e.conj())
build = lambda t, Rs: sum(t * ph(R) for R in Rs)
deriv = lambda t, R: -1j * dG * t * ph(R)
dq = lambda t, q: sum(np.exp(1j * q * R) * deriv(t, R) for R in R0)
gauss = lambda depth: -depth * sig * np.sqrt(np.pi) * np.exp(-dG**2 * sig**2 / 4) / L

def bloch(H, S, k):
    ix = np.where(jj % Nc == k)[0]
    E, C = eigh(H[np.ix_(ix, ix)], S[np.ix_(ix, ix)])
    V = np.zeros((len(G), len(ix)), complex)
    V[ix] = C
    big = V[np.argmax(abs(V), axis=0), np.arange(len(ix))]
    return E, V * (big.conj() / abs(big))

vAE = gauss(V0)
HA = Kin + build(vAE, R0)
EA, CA = {}, {}
for k in range(Nc):
    E, V = bloch(HA, One, k)
    for bd in range(3):
        EA[k, bd], CA[k, bd] = E[bd], V[:, bd]
n, m, m2, m3 = (0, 0), (1, 1), (2, 1), (1, 2)   # (k index, band index)

# ---- generation of the ultrasoft potential
x = sp.symbols('x')
ys = x - b * x * sp.exp(-x**2 / s**2)
Ws = sp.sqrt(sp.diff(ys, x)) * (1 - c * sp.exp(-x**2 / s**2))
xg = np.linspace(-4, 4, 1601)
hx = xg[1] - xg[0]
y, y1, y2, W, W1, W2 = [sp.lambdify(x, f, 'numpy')(xg) for f in
    (ys, sp.diff(ys, x), sp.diff(ys, x, 2), Ws, sp.diff(Ws, x), sp.diff(Ws, x, 2))]
Vat = lambda z: -V0 * np.exp(-z**2 / sig**2)
eps = np.array([EA[n], EA[m], EA[n], EA[m]])
phi, dphi, pt, dpt, beta = [], [], [], [], []
for e, even in zip(eps, (True, True, False, False)):
    sol = solve_ivp(lambda z, u: [u[1], 2 * (Vat(z) - e) * u[0]], (0, 4.02),
                    [1.0, 0.0] if even else [0.0, 1.0], method='DOP853', rtol=1e-12,
                    atol=1e-14, max_step=0.02, dense_output=True).sol
    def ev(z):
        u, du = sol(abs(z))
        return (u, np.sign(z) * du) if even else (np.sign(z) * u, du)
    f, df = ev(xg)
    fy, dfy = ev(y)
    d2 = W2 * fy + (2 * W1 * y1 + W * y2) * dfy + W * y1**2 * 2 * (Vat(y) - e) * fy
    phi.append(f); dphi.append(df); pt.append(W * fy); dpt.append(W1 * fy + W * y1 * dfy)
    beta.append((e + Vl * np.exp(-xg**2 / sig**2)) * W * fy + d2 / 2)
phi, dphi, pt, dpt, beta = map(np.array, (phi, dphi, pt, dpt, beta))
B = hx * pt @ beta.T
qm = hx * (phi @ phi.T - pt @ pt.T)
dm = hx * (phi @ dphi.T - pt @ dpt.T)
D = B + qm * eps[None, :]
assert abs(D - D.T).max() < 1e-8 and abs(dm + dm.T).max() < 1e-8
assert np.linalg.eigvalsh(qm).min() > 0
D = (D + D.T) / 2
proj = np.linalg.inv(B).T @ beta
F = np.exp(-1j * np.outer(G, xg)) * hx / np.sqrt(L)
P, X = F @ proj.T, F @ (phi - pt).T
hUS, sUS, tUS = gauss(Vl) + P @ D @ dag(P), P @ qm @ dag(P), X @ dag(P)
aUS = sUS * (1j * G)[None, :] - P @ dm @ dag(P)
H, S, T = Kin + build(hUS, R0), One + build(sUS, R0), One + build(tUS, R0)
assert abs(aUS + dag(aUS) - deriv(sUS, 0.0)).max() < 1e-6
EU, CU = {}, {}
for k in range(Nc):
    E, V = bloch(H, S, k)
    for bd in range(3):
        i = np.argmin(abs(E - EA[k, bd]))
        EU[k, bd], CU[k, bd] = E[i], V[:, i]
        ov = CA[k, bd].conj() @ (T @ V[:, i])
        CA[k, bd] = CA[k, bd] * ov / abs(ov)
for st in (n, m, m2):
    assert abs(EU[st] - EA[st]) < 1e-7
    assert np.linalg.norm(T @ CU[st] - CA[st]) < 1e-6

# ---- matrix elements from the formulas
dH, dS, dHm, dSm = dq(hUS, qv), dq(sUS, qv), dq(hUS, -qv), dq(sUS, -qv)
dV, dT = dq(vAE, qv), dq(tUS, qv)
Aq = sum(np.exp(1j * qv * R) * aUS * ph(R) for R in R0)

def pair(f, i):
    return dict(Dl=EU[f] - EU[i], g=el(CU[f], dH - EU[i] * dS, CU[i]),
                gc=np.conj(el(CU[i], dHm - EU[f] * dSm, CU[f])), dS=el(CU[f], dS, CU[i]),
                A=el(CU[f], Aq, CU[i]), gAE=el(CA[f], dV, CA[i]))
off, on, far = pair(m, n), pair(m2, m), pair(m3, n)
Dl, pn, pm = off['Dl'], CU[n], CU[m]
Kmn = off['A'] - off['dS'] / 2
gsym = el(pm, dH - (EU[m] + EU[n]) / 2 * dS, pn)

# AE element by real-space quadrature
wave = lambda cf, R: dag(F) @ (cf * np.exp(1j * G * R)) / hx
dVx = -2 * V0 * xg / sig**2 * np.exp(-xg**2 / sig**2)
gAEq = sum(np.exp(1j * qv * R) * hx * np.sum(wave(CA[m], R).conj() * dVx * wave(CA[n], R))
           for R in R0)
assert abs(gAEq - off['gAE']) < 1e-8

# ---- finite differences in the atomic positions
E0 = eigh(H, S, eigvals_only=True)
i_n, i_m = np.argsort(abs(E0 - EU[n]))[:1], np.argsort(abs(E0 - EU[m]))[:2]
h = 2e-3
g_fd = gnm_fd = dS_fd = dHL = dHT = dST = dHT0 = dST0 = 0
Spm, Spn = S @ pm, S @ pn
for ia, R in enumerate(R0):
    for step, w in ((-2, 1), (-1, -8), (1, 8), (2, -1)):
        Rs = R0.copy(); Rs[ia] += step * h
        w = w / (12 * h); z = np.exp(1j * qv * R)
        Hs, Ss, Ts = Kin + build(hUS, Rs), One + build(sUS, Rs), One + build(tUS, Rs)
        E, C = eigh(Hs, Ss)
        Pn = C[:, i_n] @ (dag(C[:, i_n]) @ (Ss @ pn))
        Pm = C[:, i_m] @ (dag(C[:, i_m]) @ (Ss @ pm))
        g_fd += -Dl * w * z * (Spm.conj() @ Pn)
        gnm_fd += Dl * w * np.conj(z) * (Spn.conj() @ Pm)
        dS_fd += w * z * el(pm, Ss, pn)
        ws, U = eigh(Ss)
        Sm = (U / np.sqrt(ws)) @ dag(U)
        dHL = dHL + w * z * (Sm @ Hs @ Sm)
        HT, ST = dag(Ts) @ (Kin + build(vAE, Rs)) @ Ts, dag(Ts) @ Ts
        dHT, dST = dHT + w * z * HT, dST + w * z * ST
        if ia == 0:
            dHT0, dST0 = dHT0 + w * HT, dST0 + w * ST
tol = 1e-6
assert abs(g_fd - off['g']) < tol and abs(np.conj(gnm_fd) - off['gc']) < tol
assert abs(g_fd - np.conj(gnm_fd) - Dl * dS_fd) < tol and abs(Dl * dS_fd) > 1e-3
assert abs(g_fd - Dl * off['A'] - gAEq) < tol
assert abs(np.conj(gnm_fd) + Dl * (off['dS'] - off['A']) - gAEq) < tol
assert abs(gsym - Dl * Kmn - gAEq) < tol and abs(Dl * Kmn) > 1e-4
assert abs(on['Dl']) < 1e-8 and abs(on['g'] - on['gAE']) < tol and abs(on['g'] - on['gc']) < tol
far_err = abs(far['g'] - far['Dl'] * far['A'] - far['gAE'])
assert far_err < 0.5 * abs(far['g'] - far['gAE'])
assert max(abs(off[k].real) for k in ('g', 'gc', 'dS', 'A', 'gAE')) < tol
# Loewdin picture
ws, U = eigh(S)
Sh = (U * np.sqrt(ws)) @ dag(U)
dSh = U @ ((dag(U) @ dS @ U) / (np.sqrt(ws)[:, None] + np.sqrt(ws)[None, :])) @ dag(U)
gL = el(Sh @ pm, dHL, Sh @ pn)
assert abs(gL - (off['g'] - Dl * el(Sh @ pm, dSh, pn))) < tol and abs(gL - gAEq) > 1e-4
# exact transformed pair T^+ H_AE T, T^+ T
gT, AT = el(pm, dHT - EU[n] * dST, pn), el(T @ pm, dT, pn)
assert abs(gT - Dl * AT - gAEq) < tol
# truncated pseudo space: residual terms
soft = np.where(abs(G) <= 4.0)[0]
Tr, ss = T[:, soft], np.ix_(soft, soft)
E, C = eigh(dag(Tr) @ HA @ Tr, dag(Tr) @ Tr)
E, C = E[:6], C[:, :6]
Ps = Tr @ C
res, dTp = HA @ Ps - Ps * E, deriv(tUS, 0.0)[:, soft] @ C
lhs = dag(C) @ dHT0[ss] @ C - (dag(C) @ dST0[ss] @ C) * E[None, :]
extra = dag(dTp) @ res + dag(res) @ dTp
rhs = dag(Ps) @ deriv(vAE, 0.0) @ Ps + (E[:, None] - E[None, :]) * (dag(Ps) @ dTp) + extra
assert abs(lhs - rhs).max() < tol and abs(extra).max() > 1e-5
# uniform translation
for bd in (1, 2):
    f = (0, bd)
    assert abs(el(CU[f], dq(hUS, 0) - EU[n] * dq(sUS, 0), pn)
               - (EU[f] - EU[n]) * el(CU[f], S, 1j * G * pn)) < tol
    assert abs(el(CA[f], dq(vAE, 0), CA[n])
               - (EA[f] - EA[n]) * (CA[f].conj() @ (1j * G * CA[n]))) < tol

# ---- resonant drive of one atom, u = eta sin(Delta t), in the nine lowest Bloch states
keys = sorted(EU)
CUm, CAm = np.array([CU[k] for k in keys]).T, np.array([CA[k] for k in keys]).T
eta, tend = 2e-4, 20 * 2 * np.pi / Dl

def rate(En, h1, s1, a1):
    def rhs_t(t, v):
        u, du = eta * np.sin(Dl * t), eta * Dl * np.cos(Dl * t)
        return -1j * np.linalg.solve(np.eye(9) + u * s1, En * v + (u * h1 - 1j * du * a1) @ v)
    v0 = np.zeros(9, complex); v0[keys.index(n)] = 1
    v = solve_ivp(rhs_t, (0, tend), v0, method='DOP853', rtol=1e-10, atol=1e-12).y[:, -1]
    i = keys.index(m)
    return Nc * 2 * v[i] * np.exp(1j * En[i] * tend) / (eta * tend)
Eu, Ea, Z = np.array([EU[k] for k in keys]), np.array([EA[k] for k in keys]), np.zeros((9, 9))
h1, s1, a1 = [dag(CUm) @ t @ CUm for t in (deriv(hUS, 0.0), deriv(sUS, 0.0), aUS)]
rA, rW, r0 = rate(Ea, dag(CAm) @ deriv(vAE, 0.0) @ CAm, Z, Z), rate(Eu, h1, s1, a1), rate(Eu, h1, s1, Z)
scale = max(abs(off['g']), abs(gAEq))   # first-order theory: errors of order eta and (eta t g)^2
assert abs(rW - rA) < 3e-3 * scale and abs(rA - gAEq) < 3e-3 * scale
assert abs(r0 - off['g']) < 3e-3 * scale and abs(r0 - rA) > 2e-2 * scale

# ---- second-order energy for displacement of the first atom
def second(ht, st, Rs, targets):
    E, C = eigh(Kin + build(ht, Rs), One + build(st, Rs))
    h1, s1 = dag(C) @ deriv(ht, Rs[0]) @ C, dag(C) @ deriv(st, Rs[0]) @ C
    idx, out = [int(np.argmin(abs(E - t))) for t in targets], []
    for i in idx:
        o = np.arange(len(E)) != i
        gc, gr = h1[:, i] - E[i] * s1[:, i], h1[i, :] - E * s1[i, :]
        cross = (gc[i] * s1[i, i]).real
        dw = el(C[:, i], -0.5 * dG**2 * (ht - E[i] * st) * ph(Rs[0]), C[:, i]).real - cross
        out.append((np.sum(abs(gc[o])**2 / (E[i] - E[o])), dw,
                    np.sum(gr[o] * gc[o] / (E[i] - E[o])).real, cross))
    fd, hh = 0, 3e-3
    for step, w in ((-2, -1), (-1, 16), (0, -30), (1, 16), (2, -1)):
        Rt = Rs.copy(); Rt[0] += step * hh
        Hs, Ss = Kin + build(ht, Rt), One + build(st, Rt)
        V = eigh(Hs, Ss)[1][:, idx]
        ray = np.diag(dag(V) @ Hs @ V).real / np.diag(dag(V) @ Ss @ V).real
        fd = fd + w * ray / (24 * hh**2)
    return np.array(out), fd
oU, fU = second(hUS, sUS, R0, [EU[n]])
oA, fA = second(vAE, 0 * sUS, R0, [EA[n]])
assert abs(oU[0, 0] + oU[0, 1] - fU[0]) < tol and abs(oA[0, 0] + oA[0, 1] - fA[0]) < tol
assert abs(fU[0] - fA[0]) < tol and abs(oU[0, 2] - oU[0, 0]) > 1e-4 and abs(oU[0, 0] - oA[0, 0]) > 1e-4
Rd = R0.copy(); Rd[0] += 0.4
oD, fD = second(hUS, sUS, Rd, eigh(Kin + build(vAE, Rd), eigvals_only=True)[:5])
assert abs(oD[:, 0] + oD[:, 1] - fD).max() < tol and abs(oD[:, 3]).max() > 1e-5

# ---- output
Ha_meV = pc['Hartree energy in eV'][0] * 1e3
Mu, w_meV = 20.0, 40.0
Mass = Mu / pc['electron mass in u'][0]
zp = np.sqrt(1 / (2 * Mass * w_meV / Ha_meV))
print(f"a = {a} bohr, cells = {Nc}, plane waves = {len(G)}, q = {qv:.6f} 1/bohr")
print(f"AE well depth {V0} Ha, local depth {Vl} Ha, width {sig} bohr")
print(f"pseudization: s = {s} bohr, stretch b = {b}, damping c = {c}")
print(f"eps_n (band 1, k=0): AE {EA[n]:.8f} Ha, US {EU[n]:.8f} Ha")
print(f"eps_m (band 2, k=q): AE {EA[m]:.8f} Ha, US {EU[m]:.8f} Ha")
print(f"Delta = {Dl:.8f} Ha")
print("partial waves: 1,2 even (value 1), 3,4 odd (slope 1/bohr); 1,3 at eps_n")
print(f"q11 q12 q22 = {qm[0,0]:.6f} {qm[0,1]:.6f} {qm[1,1]:.6f} bohr")
print(f"q33 q34 q44 = {qm[2,2]:.6f} {qm[2,3]:.6f} {qm[3,3]:.6f} bohr")
print(f"d13 d14 d23 d24 = {dm[0,2]:.6f} {dm[0,3]:.6f} {dm[1,2]:.6f} {dm[1,3]:.6f} (dimensionless)")
print(f"cond(B) = {np.linalg.cond(B):.1f}; eigenvalues of S from {ws.min():.4f} to {ws.max():.4f}")
print("pair n -> m, imaginary parts (real parts vanish):")
for lab, v in (("dS_mn", off['dS']), ("A_mn", off['A']), ("K_mn", Kmn), ("A_mn from T^+dT", AT)):
    print(f"  {lab} = {v.imag:.6f} 1/bohr")
rows = (("g_mn", off['g']), ("conj g_nm", off['gc']), ("Delta*dS", Dl * off['dS']),
        ("Delta*A", Dl * off['A']), ("Delta*K", Dl * Kmn), ("g symmetrized", gsym),
        ("g Loewdin", gL), ("g - Delta*A", off['g'] - Dl * off['A']), ("g AE quadrature", gAEq))
for lab, v in rows:
    print(f"  {lab} = {v.imag:.6f} Ha/bohr")
print(f"  g_mn, conj g_nm by finite differences = {g_fd.imag:.6f}, {-gnm_fd.imag:.6f} Ha/bohr")
print(f"  g from T^+H_AE T = {gT.imag:.6f} Ha/bohr, corrected {(gT - Dl * AT).imag:.6f} Ha/bohr")
print(f"degenerate pair band 2, k=q -> 2q: dS = {on['dS'].imag:.6f} 1/bohr")
print(f"  g = {on['g'].imag:.6f}, conj = {on['gc'].imag:.6f}, AE = {on['gAE'].imag:.6f} Ha/bohr")
print(f"band 3, k=q: AE {EA[m3]:.6f} Ha, US {EU[m3]:.6f} Ha")
print(f"  g = {far['g'].imag:.6f}, corrected = {(far['g'] - far['Dl'] * far['A']).imag:.6f} Ha/bohr")
print(f"  AE = {far['gAE'].imag:.6f}, remaining error = {far_err:.2e} Ha/bohr")
print(f"cutoff 4/bohr ({len(soft)} waves): largest residual element in the computed eigenbasis = {abs(extra).max():.3e} Ha/bohr")
print(f"drive amplitude {eta} bohr, time {tend:.2f} a.u. (20 periods)")
print(f"  rate AE = {rA.imag:.5f}, US with A = {rW.imag:.5f}, US without = {r0.imag:.5f} Ha/bohr")
print("second-order coefficient of eps_n, one atom displaced (Ha/bohr^2):")
print(f"  US: Fan {oU[0,0]:.6f}, Debye-Waller {oU[0,1]:.6f}, sum {oU[0,0]+oU[0,1]:.6f}")
print(f"  AE: Fan {oA[0,0]:.6f}, Debye-Waller {oA[0,1]:.6f}, sum {oA[0,0]+oA[0,1]:.6f}")
print(f"  finite difference US {fU[0]:.6f}, AE {fA[0]:.6f}; sum with g_nm g_mn {oU[0,2]:.6f}")
print(f"M = {Mu} u = {Mass:.1f} m_e, hbar omega = {w_meV} meV, zero-point length = {zp:.6f} bohr")
for lab, v in (("g_mn", off['g']), ("conj g_nm", off['gc']), ("g symmetrized", gsym), ("g AE", gAEq)):
    print(f"  Im {lab} x length = {v.imag * zp * Ha_meV:.2f} meV")
print(f"  omega*|A_mn| x length = {w_meV * abs(off['A']) * zp:.4f} meV")
print("every check passed")
```

Running it gives:

```
a = 5.0 bohr, cells = 3, plane waves = 211, q = 0.418879 1/bohr
AE well depth 2.0 Ha, local depth 1.0 Ha, width 0.6 bohr
pseudization: s = 0.6 bohr, stretch b = 0.3, damping c = 0.3
eps_n (band 1, k=0): AE -0.84505227 Ha, US -0.84505227 Ha
eps_m (band 2, k=q): AE 0.16341774 Ha, US 0.16341774 Ha
Delta = 1.00847001 Ha
partial waves: 1,2 even (value 1), 3,4 odd (slope 1/bohr); 1,3 at eps_n
q11 q12 q22 = 0.389889 0.338366 0.317839 bohr
q33 q34 q44 = 0.083866 0.068504 0.057530 bohr
d13 d14 d23 d24 = 0.212767 0.210090 0.224494 0.212767 (dimensionless)
cond(B) = 100.5; eigenvalues of S from 1.0000 to 3.5821
pair n -> m, imaginary parts (real parts vanish):
  dS_mn = 0.220718 1/bohr
  A_mn = 0.023012 1/bohr
  K_mn = -0.087347 1/bohr
  A_mn from T^+dT = 0.066279 1/bohr
  g_mn = -0.596493 Ha/bohr
  conj g_nm = -0.819081 Ha/bohr
  Delta*dS = 0.222588 Ha/bohr
  Delta*A = 0.023207 Ha/bohr
  Delta*K = -0.088087 Ha/bohr
  g symmetrized = -0.707787 Ha/bohr
  g Loewdin = -0.767189 Ha/bohr
  g - Delta*A = -0.619699 Ha/bohr
  g AE quadrature = -0.619699 Ha/bohr
  g_mn, conj g_nm by finite differences = -0.596493, -0.819081 Ha/bohr
  g from T^+H_AE T = -0.552859 Ha/bohr, corrected -0.619699 Ha/bohr
degenerate pair band 2, k=q -> 2q: dS = -0.031166 1/bohr
  g = 0.079668, conj = 0.079668, AE = 0.079668 Ha/bohr
band 3, k=q: AE 1.054815 Ha, US 1.054310 Ha
  g = 0.686541, corrected = 0.784697 Ha/bohr
  AE = 0.811410, remaining error = 2.67e-02 Ha/bohr
cutoff 4/bohr (19 waves): largest residual element in the computed eigenbasis = 6.952e-03 Ha/bohr
drive amplitude 0.0002 bohr, time 124.61 a.u. (20 periods)
  rate AE = -0.61969, US with A = -0.61969, US without = -0.59649 Ha/bohr
second-order coefficient of eps_n, one atom displaced (Ha/bohr^2):
  US: Fan -0.832012, Debye-Waller 0.826674, sum -0.005338
  AE: Fan -0.438524, Debye-Waller 0.433186, sum -0.005338
  finite difference US -0.005338, AE -0.005338; sum with g_nm g_mn -3.909525
M = 20.0 u = 36457.8 m_e, hbar omega = 40.0 meV, zero-point length = 0.096591 bohr
  Im g_mn x length = -1567.80 meV
  Im conj g_nm x length = -2152.84 meV
  Im g symmetrized x length = -1860.32 meV
  Im g AE x length = -1628.80 meV
  omega*|A_mn| x length = 0.0889 meV
every check passed
```
